# Average tunnelling transmission through an oxide of uneven thickness

## Problem

A thin silicon dioxide film separates two silicon electrodes. Its thickness \(t\) varies from place to place with a Gaussian distribution of mean \(t_0=1.5\) nm and standard deviation \(\sigma=0.1\) nm. An electron meets the film at normal incidence, with an energy below the top of the oxide barrier. Inside the oxide its wave **amplitude** decays as \(e^{-\kappa x}\), with \(\kappa=6.4\ \mathrm{nm^{-1}}\).

(a) Show that the transmission averaged over the area is about 2.3 times the transmission of a uniform film of thickness \(t_0\).

(b) Which thicknesses carry the transmitted electrons, and what share passes where the film is thinner than its mean?

(c) What uniform thickness would give the same average transmission?

Take the barrier as flat and free of field, with the same height and effective mass everywhere. Assume that the thickness varies slowly along the film, so that each small patch transmits like a uniform film. Lengths are in nm and energies in eV, the natural units for a gate oxide.

## Hints

1. Transmission is a ratio of fluxes, and flux goes as the square of the amplitude. Decide first what multiplies \(t\) in the exponent of the transmission.
2. Match the waves at both faces of a rectangular barrier. When the barrier is opaque, one of the two exponentials inside it can be dropped at the entry face. Check whether the factor in front of the remaining exponential depends on \(t\).
3. Write \(t=t_0+s\). The ratio asked for is then the average of a single exponential in \(s\).
4. Complete the square in the exponent. What remains under the integral is again a Gaussian, with a displaced centre. That displacement answers most of part (b).
5. The thickness in part (c) is not the centre found in part (b). One is defined by equal transmission, the other by where the electrons pass.

## Solution

### Transmission of one patch

Let the oxide occupy \(0<x<t\). With unit incident amplitude, the wave is

\[
\psi=\begin{cases}
e^{ikx}+r\,e^{-ikx}, & x<0,\\
C e^{-\kappa x}+D e^{\kappa x}, & 0<x<t,\\
\tau\, e^{ik(x-t)}, & x>t.
\end{cases}
\]

Here \(k\) is the wave number in silicon, and

\[
\kappa^2=\frac{2m_{\rm ox}\varphi}{\hbar^2},
\]

where \(\varphi\) is the height of the barrier top above the electron's energy. In the effective-mass model \(\psi\) and \(\psi'/m\) are continuous at each face; together the two conditions conserve the flux. Define the dimensionless ratio

\[
\rho=\frac{\kappa/m_{\rm ox}}{k/m_{\rm Si}} .
\]

At the exit face, \(x=t\), the two conditions read

\[
Ce^{-\kappa t}+De^{\kappa t}=\tau,\qquad
-Ce^{-\kappa t}+De^{\kappa t}=\frac{i\tau}{\rho}.
\]

Subtracting and adding them gives

\[
C=\frac{\tau}{2}\,e^{\kappa t}\left(1-\frac{i}{\rho}\right),\qquad
D=\frac{\tau}{2}\,e^{-\kappa t}\left(1+\frac{i}{\rho}\right).
\]

At the entry face, \(x=0\), they read

\[
1+r=C+D,\qquad 1-r=i\rho\,(C-D).
\]

Adding these two eliminates \(r\):

\[
2=C(1+i\rho)+D(1-i\rho).
\]

The factors \(1\pm i\rho\) have equal moduli, and so do \(1\pm i/\rho\). The second term is therefore smaller than the first by the factor \(e^{-2\kappa t}\) in modulus. At the mean thickness \(2\kappa t_0=2\times6.4\times1.5=19.2\), and \(e^{-19.2}\) is below \(10^{-8}\). The barrier is opaque and the second term can be dropped:

\[
2\simeq\frac{\tau}{2}\,e^{\kappa t}\left(1-\frac{i}{\rho}\right)(1+i\rho).
\]

Now take the squared modulus, using \(|1-i/\rho|^2=(1+\rho^2)/\rho^2\) and \(|1+i\rho|^2=1+\rho^2\). Both electrodes are silicon with the same \(k\), so the flux ratio is \(T=|\tau|^2\), and

\[
T(t)=A\,e^{-2\kappa t},\qquad A=\frac{16\rho^2}{(1+\rho^2)^2}.
\]

The prefactor \(A\) contains the energy and the masses but not the thickness. The decay constant of the transmission is \(2\kappa=12.8\ \mathrm{nm^{-1}}\), twice that of the amplitude.

### (a) The average

The incident flux per unit area is the same on every patch, so the transmission of the whole film is the area average of \(T(t)\). With \(t=t_0+s\), the factors \(A\) and \(e^{-2\kappa t_0}\) cancel in the ratio:

\[
F\equiv\frac{\langle T\rangle}{T(t_0)}=\langle e^{-2\kappa s}\rangle
=\frac{1}{\sqrt{2\pi}\,\sigma}\int_{-\infty}^{\infty}
\exp\left(-\frac{s^2}{2\sigma^2}-2\kappa s\right)ds .
\]

The lower limit should be \(s=-t_0\), since a thickness cannot be negative. The extension to \(-\infty\) is justified below, once it is known where the integrand is concentrated.

Complete the square:

\[
-\frac{s^2}{2\sigma^2}-2\kappa s
=-\frac{1}{2\sigma^2}\left(s^2+4\kappa\sigma^2 s\right)
=-\frac{1}{2\sigma^2}\left[(s+2\kappa\sigma^2)^2-4\kappa^2\sigma^4\right].
\]

The last term in the bracket contributes \(+4\kappa^2\sigma^4/(2\sigma^2)=2\kappa^2\sigma^2\). It does not depend on \(s\) and comes out of the integral. The remaining Gaussian has width \(\sigma\) and, with the factor in front, integrates to one. Hence

\[
\boxed{F=e^{2\kappa^2\sigma^2}}
\]

The numbers are

\[
2\kappa\sigma=2\times6.4\times0.1=1.28,\qquad
2\kappa^2\sigma^2=\tfrac12(1.28)^2=0.8192,\qquad
F=e^{0.8192}=2.27 ,
\]

which is the stated factor of about 2.3.

The enhancement arises because the exponential is convex: a place thinner by \(s\) gains more transmission than a place thicker by \(s\) loses. For small roughness, \(2\kappa\sigma\ll1\), the formula reduces to \(F\simeq1+2\kappa^2\sigma^2\). Here \(2\kappa\sigma\) exceeds one, and this expansion would give 1.82, well short of 2.27.

The factor of two between amplitude and transmission matters too. For a general rate \(\alpha\), the same completion of the square gives \(\langle e^{-\alpha s}\rangle=e^{\alpha^2\sigma^2/2}\). If \(6.4\ \mathrm{nm^{-1}}\) were the decay constant of the transmission itself, then \(\alpha\) would be 6.4 instead of 12.8, and the factor would be 1.23.

The result can be compared with a calculation that does not assume the exponential law. Take \(m_{\rm ox}=0.5\) and \(m_{\rm Si}=0.92\) electron masses and an incident energy of 0.1 eV. The given \(\kappa\) then fixes \(\varphi=3.12\) eV. Solving the wave equation for each thickness and averaging over positive thicknesses gives

\[
T(t_0)=1.235\times10^{-9},\qquad
\langle T\rangle=2.801\times10^{-9},\qquad F=2.27 .
\]

Mean thicknesses of 1.2 and 1.8 nm, with \(\sigma\) unchanged, give the same factor. This is as expected, since \(t_0\) has dropped out of the formula.

### (b) Where the electrons pass

The integrand, divided by its integral, is the distribution of thickness as sampled by the transmitted electrons. The completed square shows that it is a Gaussian of unchanged width \(\sigma\), centred at

\[
t_{\rm c}=t_0-2\kappa\sigma^2=1.5-2\times6.4\times0.01=1.372\ \mathrm{nm}.
\]

The centre lies 0.128 nm, or \(1.28\,\sigma\), below the mean. It is still 13.7 standard deviations above zero thickness, so extending the integral to negative \(t\) was harmless. The condition for this step is \(t_0-2\kappa\sigma^2\gg\sigma\), which is stricter than \(t_0\gg\sigma\).

The share of the transmission that passes where \(t<t_0\) is the part of the displaced Gaussian with \(s<0\). The point \(s=0\) lies \(2\kappa\sigma^2/\sigma=2\kappa\sigma\) standard deviations above its centre. With \(\Phi\) the cumulative normal distribution,

\[
\text{share}=\Phi(2\kappa\sigma)=\Phi(1.28)=0.90 .
\]

Half of the area thus carries 90 percent of the transmission.

### (c) The equivalent uniform film

The uniform film with the same transmission satisfies \(Ae^{-2\kappa t_{\rm eq}}=Ae^{-2\kappa t_0}e^{2\kappa^2\sigma^2}\). Taking logarithms and dividing by \(-2\kappa\) gives

\[
t_{\rm eq}=t_0-\kappa\sigma^2=1.5-0.064=1.436\ \mathrm{nm}.
\]

This shift is half of that in part (b). The electrons pass at thicknesses centred on 1.372 nm, but such places cover only part of the area. A whole film of 1.372 nm would transmit more than the uneven film does.

### When patches may be treated separately

A wave that enters the oxide at a point spreads sideways as it crosses. The patch picture needs the thickness to be nearly constant over this spread. A component with lateral wave number \(q\) decays, for an isotropic oxide mass, with the constant

\[
\sqrt{\kappa^2+q^2}\simeq\kappa+\frac{q^2}{2\kappa}.
\]

A point source contains all \(q\) with equal amplitude. After a thickness \(t_0\) the amplitudes are proportional to \(e^{-t_0q^2/(2\kappa)}\). The Fourier transform of this Gaussian is proportional to \(e^{-\kappa y^2/(2t_0)}\), where \(y\) is the lateral distance along one axis. The probability, its square, goes as \(e^{-\kappa y^2/t_0}\), which has standard deviation

\[
\Delta y\simeq\sqrt{\frac{t_0}{2\kappa}}=\sqrt{\frac{1.5}{12.8}}=0.34\ \mathrm{nm}.
\]

Keeping the full square root in the decay constant gives 0.33 nm. The lateral scale \(L\) of the roughness must therefore be well above a third of a nanometre.

The electrodes set a second condition. The uneven film gives the transmitted wave lateral wave numbers of order \(1/L\). For an isotropic silicon mass, those above \(k\) decay in the exit electrode and carry no flux, whereas the patch average counts them in full. So \(L\) must also be well above \(1/k\), which is 0.64 nm for the incident energy of 0.1 eV and the silicon mass used above. Real silicon is stricter: the mass 0.92 belongs to motion along the long axis of a conduction valley, the lateral mass of that valley is only about 0.19, and the limiting length becomes 1.4 nm. The same length limits roughness of the entry face, because the wave in the entry electrode cannot follow a boundary that varies on a scale finer than \(1/k\); for each face the wave number that counts is that of the electrode beside it. The formula for \(F\) applies when \(L\) is well above both lengths. For roughness on a finer scale the film cannot be divided into independent patches, and this derivation does not give the average.

## Variation 1: two thicknesses instead of a Gaussian

*Half of the area has thickness \(t_0-\sigma\) and half has \(t_0+\sigma\), with the same \(\kappa\), \(t_0\) and \(\sigma\). Find the factor \(F\).*

The mean is \(t_0\) and the standard deviation is \(\sigma\), as before. The average now has two terms:

\[
F_2=\tfrac12\left(e^{2\kappa\sigma}+e^{-2\kappa\sigma}\right)=\cosh(2\kappa\sigma)=\cosh(1.28)=1.94 .
\]

This is less than the Gaussian value of 2.27, although the variance is the same. To see why, put \(z=2\kappa\sigma\) and expand both results:

\[
\cosh z=1+\frac{z^2}{2}+\frac{z^4}{24}+\dots,\qquad
e^{z^2/2}=1+\frac{z^2}{2}+\frac{z^4}{8}+\dots
\]

They agree through second order, where the variance alone enters. They part at fourth order, where the average of \(s^4\) enters: it is \(\sigma^4\) for two thicknesses and \(3\sigma^4\) for the Gaussian. The Gaussian has places thinner than \(t_0-\sigma\), and the exponential weights them heavily. When \(2\kappa\sigma\) is not small, the standard deviation alone does not fix the average transmission; the thin tail of the distribution must be known as well.

## Variation 2: a voltage across the oxide

*A voltage \(V=1\) V now lies across the oxide, the same at every patch, and lowers the barrier linearly towards the exit face. Find the new factor \(F\).*

At depth \(x\) the barrier top lies \(\varphi-eVx/t\) above the electron's energy. With \(v=eV/\varphi=1/3.121=0.320\), the local decay constant is \(\kappa\sqrt{1-vx/t}\). In the semiclassical approximation the transmission decays with twice the integral of this constant along the path. Substituting \(u=x/t\),

\[
2\int_0^t\kappa\sqrt{1-\frac{vx}{t}}\,dx
=2\kappa t\int_0^1\sqrt{1-vu}\,du
=2\bar\kappa t,\qquad
\bar\kappa=\kappa\,\frac{2}{3v}\left[1-(1-v)^{3/2}\right].
\]

The mean constant \(\bar\kappa\) depends on the voltage but not on \(t\), so the exponent is still linear in thickness. In this approximation the prefactor is set by the wave numbers and decay constants at the two faces, which are also fixed by the voltage. The earlier derivation then holds with \(\bar\kappa\) in place of \(\kappa\):

\[
\bar\kappa=5.86\ \mathrm{nm^{-1}},\qquad
F=e^{2\bar\kappa^2\sigma^2}=1.99 .
\]

Solving the wave equation for the sloping barrier and averaging over thickness gives the same 1.99. The argument needs \(eV<\varphi\), so that the electron stays below the barrier top over the whole thickness. It also needs the voltage, not the field, to be the same at every patch. At fixed field \(\bar\kappa\) would itself depend on \(t\).

### Comparison with a real gate oxide

The parameters are rough typical values for a thin SiO\(_2\) gate oxide, or for a thick example of the oxide layer beneath a high-k film. One volt across 1.5 nm is a field of 6.7 MV/cm, so the field-free assumption fails in a biased device; for the numbers used here this moves the factor from 2.27 to 1.99. The uncertainty in \(\sigma\) matters more. Without voltage, \(\sigma=0.08\) nm gives 1.69 and \(\sigma=0.12\) nm gives 3.25. An oxide mass of 0.4 instead of 0.5, with \(\varphi\) held fixed, gives 1.93. Temperature has little effect through the electron's energy: raising it by \(k_{\rm B}T=0.030\) eV, the value at 350 K, gives 2.25. The roughness of real Si/SiO\(_2\) interfaces typically varies over one to a few nanometres, which is not well above the 1.4 nm found for silicon's lateral mass, so the patch average can overstate the factor considerably there. A voltage raises the wave number in the exit electrode and relaxes this condition for roughness of the exit face, but not for roughness of the entry face, where the value 1.99 can be overstated in the same way. The model also treats one electron energy and leaves out image forces, traps and any high-k layer on top. Its factor is therefore a rough estimate for the oxide film alone and not a prediction of a device's leakage current. The remaining figures are in the numerical output below.

## Computed results

```
amplitude decay constant kappa: 6.4 1/nm
thickness deviation sigma: 0.10 nm
mean thickness t0: 1.50 nm
oxide mass: 0.50 electron masses
silicon mass: 0.92 electron masses
incident energy: 0.10 eV
barrier top above electron energy: 3.121 eV
decay rate of T from wave equation: 12.8000 1/nm
2*kappa*t0: 19.20 (no unit)
2*kappa*sigma: 1.280 (no unit)
exponent 2*kappa^2*sigma^2: 0.8192 (no unit)
T at mean thickness: 1.235e-09 (no unit)
average T: 2.801e-09 (no unit)
factor, wave equation and average: 2.2687 (no unit)
factor, closed formula: 2.2687 (no unit)
factor for mean 1.2 nm: 2.2687 (no unit)
factor for mean 1.8 nm: 2.2687 (no unit)
expansion 1+2*kappa^2*sigma^2: 1.8192 (no unit)
factor if 6.4/nm is decay of T: 1.2273 (no unit)
mean over deviation t0/sigma: 15.0 (no unit)
Gaussian weight below zero: 3.7e-51 (no unit)
centre of transmitting thicknesses: 1.3720 nm
its shift below the mean: 0.1280 nm
width of transmitting thicknesses: 0.1000 nm
share of T from t below mean: 90.0 percent
equivalent uniform thickness: 1.4360 nm
its shift below the mean: 0.0640 nm
oxide voltage: 1.0 V
oxide field at mean thickness: 6.67 MV/cm
path-averaged kappa with voltage: 5.856 1/nm
factor with voltage, wave equation: 1.985 (no unit)
factor with voltage, formula: 1.985 (no unit)
factor for two thicknesses t0+-sigma: 1.937 (no unit)
factor for sigma 0.08 nm: 1.689 (no unit)
factor for sigma 0.12 nm: 3.253 (no unit)
factor for oxide mass 0.4: 1.926 (no unit)
temperature: 350 K
thermal energy kT: 0.0302 eV
factor with kT more energy: 2.251 (no unit)
sideways spread, numerical: 0.330 nm
sideways spread, sqrt(t0/(2*kappa)): 0.342 nm
```
